# Brooks' theorem: electron levels and phonon energies as derivatives of one energy: a numerical check

```python
# Brooks' theorem: d(eps_i)/d(n) = d(hbar*omega)/d(f_i) = d2E/(df_i dn).
# eps_i electron level, f_i its occupation, omega phonon frequency, n (or N) its occupation.
# A: H = sum eps c+c + w b+b + lam g_mn c+_m c_n X + lam^2 L_mn c+_m c_n X^2, X = b + b+,
#    mixed derivative B_n = sum_{m!=n} g^2 2D/(D^2-w^2) + 2 L_nn, D = eps_n - eps_m.
# B: two-band ring, adiabatic Fan + Debye-Waller per mode versus shift of the
#    eigenfrequencies of the finite-difference dynamical matrix when occupations change.
# C: H2+, U = f_g eps_g + f_u eps_u + 1/R; vibrational averages versus frequency
#    derivatives; leading order B = (W'' - W' U'''/K)/(2 mu omega) for a level W(R), K = U''.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto

def forward(F, d):  # one-sided derivative at s = 0, error O(d^2)
    return (-3*F(0.0) + 4*F(d) - F(2*d))/(2*d)

# ---------------- A: three levels and one mode ----------------
R_ = sp.Rational
eS = [R_(-90, 100), R_(10, 100), R_(65, 100)]; wS = R_(17, 100)
gS = [[R_(x, 1000) for x in r] for r in [[20, 40, 30], [40, -15, 35], [30, 35, 10]]]
LS = [[R_(x, 1000) for x in r] for r in [[4, 2, 0], [2, -3, 1], [0, 1, 2]]]
pairs = [(n, m) for n in range(3) for m in range(3) if n != m]

def E2(f, N):
    s = sum(gS[n][m]**2*f[n]*(1-f[m])*((N+1)/(eS[n]-eS[m]-wS) + N/(eS[n]-eS[m]+wS)) for n, m in pairs)
    s += sum(LS[n][n]*f[n]*(2*N+1) - gS[n][n]**2*f[n]/wS for n in range(3))
    return s - sum(gS[n][n]*gS[m][m]*f[n]*f[m] for n, m in pairs)/wS
def sigma(n, f, N):  # Fan-Migdal + Debye-Waller + static diagonal terms
    o = [m for m in range(3) if m != n]
    s = sum(gS[n][m]**2*((N+1-f[m])/(eS[n]-eS[m]-wS) + (N+f[m])/(eS[n]-eS[m]+wS)) for m in o)
    return s + LS[n][n]*(2*N+1) - (gS[n][n]**2 + 2*gS[n][n]*sum(gS[m][m]*f[m] for m in o))/wS
def pi_ph(f):  # on-shell phonon self-energy
    return sum(gS[n][m]**2*(f[n]-f[m])/(eS[n]-eS[m]+wS) for n, m in pairs) + 2*sum(LS[n][n]*f[n] for n in range(3))
def brooks(n, w=wS):
    return sum(gS[n][m]**2*2*(eS[n]-eS[m])/((eS[n]-eS[m])**2-w**2) for m in range(3) if m != n) + 2*LS[n][n]

fs = sp.symbols('f0:3'); Ns = sp.Symbol('N')
assert sp.expand(sp.diff(E2(fs, Ns), Ns) - pi_ph(fs)) == 0
for n in range(3):
    assert sp.expand(sp.diff(E2(fs, Ns), fs[n]) - sigma(n, fs, Ns)) == 0
    assert sp.expand(sp.diff(sigma(n, fs, Ns), Ns) - brooks(n)) == 0
    assert sp.expand(sp.diff(pi_ph(fs), fs[n]) - brooks(n)) == 0
y = sp.Symbol('y')
Sf = -(y*sp.log(y) + (1-y)*sp.log(1-y)); Sb = (1+y)*sp.log(1+y) - y*sp.log(y)
assert abs(float(sp.diff(Sf, y).subs(y, 1/(np.exp(0.7)+1))) - 0.7) < 1e-12
assert abs(float(sp.diff(Sb, y).subs(y, 1/(np.exp(0.7)-1))) - 0.7) < 1e-12

e = np.array(eS, float); w = float(wS); g = np.array(gS, float); L = np.array(LS, float)
a = np.array([[0., 1.], [0., 0.]]); Z = np.diag([1., -1.]); I2 = np.eye(2)
c = [np.kron(np.kron(a, I2), I2), np.kron(np.kron(Z, a), I2), np.kron(np.kron(Z, Z), a)]
op = lambda M: sum(M[m, n]*c[m].T @ c[n] for m in range(3) for n in range(3))
nb = 41
Xbig = np.diag(np.sqrt(np.arange(1., nb+2)), 1); Xbig = Xbig + Xbig.T
X = Xbig[:nb, :nb]; X2 = (Xbig @ Xbig)[:nb, :nb]
mu_c, kT = 0.2, 0.1
fbar = 1/(np.exp((e-mu_c)/kT)+1); Nbar = 1/(np.exp(w/kT)-1)
Om0 = fbar @ (e-mu_c) + w*Nbar - kT*(sum(float(Sf.subs(y, x)) for x in fbar) + float(Sb.subs(y, Nbar)))
def exact(lam):
    H = (np.kron(op(np.diag(e-mu_c)), np.eye(nb)) + np.kron(np.eye(8), w*np.diag(np.arange(nb)))
         + lam*np.kron(op(g), X) + lam**2*np.kron(op(L), X2))
    ev, U = np.linalg.eigh(H)
    En = lambda f, N: ev[np.argmax(abs(U[(4*f[0]+2*f[1]+f[2])*nb+N]))] + mu_c*sum(f)
    return En, -kT*np.log(np.exp(-ev/kT).sum())
def double(En, n, f, N):
    f1 = list(f); f1[n] = 1
    return En(f1, N+1) - En(f1, N) - En(f, N+1) + En(f, N)
def errors(lam):
    En, Om = exact(lam); r = [[], [], []]
    for f in itertools.product([0, 1], repeat=3):
        for N in range(3):
            r[0].append(En(f, N+1) - En(f, N) - w - lam**2*float(pi_ph(f)))
            for n in range(3):
                if f[n] == 0:
                    f1 = list(f); f1[n] = 1
                    r[1].append(En(f1, N) - En(f, N) - e[n] - lam**2*float(sigma(n, f, N)))
                    r[2].append(double(En, n, f, N) - lam**2*float(brooks(n)))
    return [np.linalg.norm(x) for x in r] + [abs(Om - Om0 - lam**2*float(E2(list(fbar), Nbar)))]
assert abs(exact(0.0)[1] - Om0) < 1e-12
ratio = np.array(errors(0.5))/np.array(errors(0.25))
assert np.all(ratio > 13) and np.all(ratio < 19)
En1, Om1 = exact(1.0); Enq, _ = exact(0.25)
Bq = double(Enq, 2, (1, 0, 0), 0)/0.25**2
assert abs(Bq - float(brooks(2, 0))) > 5*abs(Bq - float(brooks(2)))
print("A levels eV:", e, " hbar*w eV:", w)
print("A g eV:", g.tolist())
print("A Lambda eV:", L.tolist())
for n in range(3):
    print(f"A level {n}: B dynamic {1e3*float(brooks(n)):.4f} meV, adiabatic {1e3*float(brooks(n, 0)):.4f} meV")
for f in [(0, 0, 0), (1, 0, 0), (1, 1, 0)]:
    print(f"A level 2, f={f}, N=0: exact {1e3*double(En1, 2, f, 0):.4f} meV; lam=1/4 over lam^2 {16e3*double(Enq, 2, f, 0):.4f} meV")
print("A error ratio lam 1/2 : 1/4 (phonon, electron, mixed, Omega):", np.round(ratio, 2))
print(f"A mu {mu_c} eV, kT {kT} eV, fbar {np.round(fbar, 5)}, Nbar {Nbar:.5f}")
print(f"A Omega0 {Om0:.6f} eV; exact shift {1e3*(Om1-Om0):.4f} meV; E2(fbar,Nbar) {1e3*float(E2(list(fbar), Nbar)):.4f} meV")

# ---------------- B: two-band ring ----------------
Dl, t1, t2A, t2B, beta, Ksp, MA, MB = 1.5, 2.0, 0.3, 0.2, 1.0, 12.0, 20.0, 30.0
cu = C.hbar**2/(C.atomic_mass*1e-20)/C.e  # hbar^2/(u A^2) in eV
def ring(Nc):
    ns = 2*Nc; M = np.tile([MA, MB], Nc)
    bonds = [(j, (j+1) % ns, t1) for j in range(ns)] + [(j, (j+2) % ns, (t2A, t2B)[j % 2]) for j in range(ns)]
    def hop(fun, u, dt=float):
        H = np.zeros((ns, ns), dt)
        for i, j, t in bonds:
            v = t*fun(u[j]-u[i]); H[i, j] += v; H[j, i] += v
        return H
    ham = lambda u: np.diag(np.tile([Dl, -Dl], Nc)) + hop(lambda x: -np.exp(-beta*x), u)
    def en(u):
        ev = np.linalg.eigvalsh(ham(u))
        return np.array([ev[:Nc].sum() + 0.5*Ksp*((np.roll(u, -1)-u)**2).sum(), ev[Nc-1], ev[Nc]])
    h = 1e-3; Id = np.eye(ns)*h; Hs = np.zeros((3, ns, ns))
    for i in range(ns):
        for j in range(i, ns):
            Hs[:, i, j] = Hs[:, j, i] = (en(Id[i]+Id[j]) - en(Id[i]-Id[j]) - en(Id[j]-Id[i]) + en(-Id[i]-Id[j]))/(4*h*h)
    mw = 1/np.sqrt(np.outer(M, M))
    freq = lambda D: np.sqrt(cu*np.linalg.eigvalsh(D*mw)[1:])
    ph_v = -forward(lambda s: freq(Hs[0]-s*Hs[1]), 1e-3)
    ph_c = forward(lambda s: freq(Hs[0]+s*Hs[2]), 1e-3)
    ev, U = np.linalg.eigh(ham(np.zeros(ns)))
    assert ev[Nc-1]-ev[Nc-2] > 0.1 and ev[Nc+1]-ev[Nc] > 0.1
    rows = []
    for iq in range(Nc):
        ph = np.exp(2j*np.pi*iq*np.arange(Nc)/Nc)
        Dq = sum((Hs[0]*mw)[:2, 2*l:2*l+2]*ph[l] for l in range(Nc))
        lam2, vec = np.linalg.eigh((Dq+Dq.conj().T)/2)
        for nu in range(2):
            if iq == 0 and nu == 0:
                continue
            hw = np.sqrt(cu*lam2[nu])
            u = np.kron(ph, vec[:, nu])*np.sqrt(cu/(2*Nc*M*hw))
            V1 = U.T @ hop(lambda x: beta*x, u, complex) @ U
            V2 = U.T @ hop(lambda x: -beta**2*abs(x)**2, u) @ U
            out = [hw, iq]
            for n in (Nc-1, Nc):
                out += [sum((abs(V1[m, n])**2 + abs(V1[n, m])**2)/(ev[n]-ev[m]) for m in range(ns) if m != n), V2[n, n]]
            rows.append(out)
    rows = np.array(sorted(rows))
    assert np.allclose(rows[:, 0], freq(Hs[0]), atol=1e-8)
    for k, p in ((2, ph_v), (4, ph_c)):
        tol = 2e-4*abs(p).max()  # O(h^2) error of the finite-difference Hessian
        assert abs(rows[:, k]+rows[:, k+1]-p).max() < tol
        assert abs(rows[:, k]-p).max() > 20*tol  # Fan term alone fails
    return rows, ph_c-ph_v, ev[Nc-1], ev[Nc]
rows, pg, evb, ecb = ring(6); rows8, pg8, _, _ = ring(8)
i6 = np.where(rows[:, 1] == 0)[0][0]; i8 = np.where(rows8[:, 1] == 0)[0][0]
assert abs(6*pg[i6]*rows[i6, 0]/(8*pg8[i8]*rows8[i8, 0]) - 1) < 1e-3
print(f"B onsite +-{Dl} eV, t1 {t1}, t2A {t2A}, t2B {t2B} eV, beta {beta} 1/A")
print(f"B spring {Ksp} eV/A^2, masses {MA}, {MB} u, 6 cells, hbar^2/(u A^2) {1e3*cu:.5f} meV")
print(f"B band edges {evb:.4f}, {ecb:.4f} eV, gap {ecb-evb:.4f} eV")
print("B gap, meV: q/(pi/3), hbar*w, Fan, DW, Fan+DW, d(hw)/d(pair)")
for r, p in zip(rows, pg):
    if r[1] <= 3:
        fa, dw = r[4]-r[2], r[5]-r[3]
        print(f"B {int(r[1])} {1e3*r[0]:8.3f} {1e3*fa:9.4f} {1e3*dw:8.4f} {1e3*(fa+dw):9.4f} {1e3*p:9.4f}")
Bg = rows[:, 4]+rows[:, 5]-rows[:, 2]-rows[:, 3]
nT = 1/np.expm1(rows[:, 0]/(C.k*300/C.e))
print(f"B zero-point gap shift {0.5e3*Bg.sum():.3f} meV; zero-point energy per pair {0.5e3*pg.sum():.3f} meV")
print(f"B gap shift at 300 K {1e3*(Bg*(nT+0.5)).sum():.3f} meV")
print(f"B q=0 optical Nc*B: 6 cells {6e3*pg[i6]:.3f} meV, 8 cells {8e3*pg8[i8]:.3f} meV (hw {1e3*rows8[i8, 0]:.3f} meV)")

# ---------------- C: H2+ (atomic units) ----------------
Ha = C.physical_constants['Hartree energy in eV'][0]
mu0 = 0.5*C.m_p/C.m_e
mol = gto.M(atom="H 0 0 0; H 0 0 2", unit='Bohr', basis='aug-cc-pvqz', charge=1, spin=1, verbose=0)
def levels(R):
    mol.set_geom_(np.array([[0., 0., 0.], [0., 0., R]]), unit='Bohr')
    return eigh(mol.intor('int1e_kin')+mol.intor('int1e_nuc'), mol.intor('int1e_ovlp'), eigvals_only=True)[:2]
Ra, Rb, nn = 0.7, 5.0, 44
nodes = 0.5*(Ra+Rb) + 0.5*(Rb-Ra)*np.cos(np.pi*(np.arange(nn)+0.5)/nn)
vals = np.array([levels(R) for R in nodes])
eg, eu = [np.polynomial.Chebyshev.fit(nodes, vals[:, k], nn-1, domain=[Ra, Rb]) for k in (0, 1)]
for R in (1.234, 2.0, 3.21):
    assert abs(levels(R) - np.array([eg(R), eu(R)])).max() < 1e-7
def harmonic(P, mu):
    R0 = brentq(lambda R: P.deriv(1)(R) - 1/R**2, 1.5, 2.6, xtol=1e-14)
    K0 = P.deriv(2)(R0) + 2/R0**3
    return R0, K0, np.sqrt(K0/mu)
Re, K, om = harmonic(eg, mu0); U3 = eg.deriv(3)(Re) - 6/Re**4
def vib(mu, P):
    sg = (K*mu)**-0.25
    x = np.linspace(max(Ra, Re-8*sg), min(Rb, Re+8*sg), 90); dx = x[1]-x[0]
    d = np.subtract.outer(np.arange(90), np.arange(90))
    T = np.where(d == 0, np.pi**2/3, 2.0*(-1.0)**d/np.maximum(d*d, 1))/(2*mu*dx*dx)
    E, V = np.linalg.eigh(T + np.diag(P(x) + 1/x))
    return x, E, V[:, 0]**2, V[:, 1]**2
x, E, p0, p1 = vib(mu0, eg)
print(f"C H2+ aug-cc-pVQZ: mu {mu0:.4f} m_e, Re {Re:.5f} bohr, U(Re) {eg(Re)+1/Re:.6f} Ha")
print(f"C K {K:.6f} Ha/bohr^2, U''' {U3:.6f} Ha/bohr^3, 1/(2 mu w) {1/(2*mu0*om):.6f} bohr^2")
print(f"C hbar*w harmonic {om:.6f} Ha, E1-E0 {E[1]-E[0]:.6f} Ha = {Ha*(E[1]-E[0]):.5f} eV")
print(f"C <R>_0 {p0 @ x:.5f}, <R>_1 {p1 @ x:.5f}, difference {(p1-p0) @ x:.5f} bohr")
print(f"C leading-order d<R>/dn {-U3/(2*K*mu0*om):.5f} bohr")
xh, _, q0, q1 = vib(400*mu0, eg)
assert abs((q1-q0) @ xh/(-U3/(2*K*400*mu0*om/20)) - 1) < 0.02
for name, W, sgn in (("1sg level", eg, -1.0), ("gap 1su-1sg", eu-eg, 1.0)):
    el = (p1-p0) @ W(x)
    def quantum(s):
        Es = vib(mu0, eg + sgn*s*W)[1]
        return Es[1]-Es[0]
    phs = sgn*forward(quantum, 1e-4)
    assert abs(el/phs - 1) < 1e-5
    W1, W2 = W.deriv(1)(Re), W.deriv(2)(Re)
    curv, tad = W2/(2*mu0*om), -W1*U3/K/(2*mu0*om)
    remin = sgn*forward(lambda s: harmonic(eg + sgn*s*W, mu0)[2], 1e-4)
    assert abs(remin/(curv+tad) - 1) < 1e-5
    rel = []
    for k in (100, 400):
        xk, _, a0, a1 = vib(k*mu0, eg)
        rel.append((a1-a0) @ W(xk)*np.sqrt(k)/(curv+tad) - 1)
    assert abs(rel[1]) < 0.02 and 1.7 < rel[0]/rel[1] < 2.3
    assert abs(curv/el - 1) > 0.5
    if sgn < 0:
        assert curv*el < 0
    print(f"C {name}: W {W(Re):.6f} Ha, W' {W1:.6f} Ha/bohr, W'' {W2:.6f} Ha/bohr^2")
    print(f"C   <W>_0 {p0 @ W(x):.6f} Ha, <W>_1 {p1 @ W(x):.6f} Ha")
    print(f"C   per phonon <W>_1-<W>_0 {el:.7f} Ha = {Ha*el:.5f} eV")
    print(f"C   d(E1-E0)/d(occupation) {phs:.7f} Ha = {Ha*phs:.5f} eV")
    print(f"C   curvature {curv:.6f} Ha, tadpole {tad:.6f} Ha, sum {curv+tad:.6f} Ha = {Ha*(curv+tad):.5f} eV")
    print(f"C   re-minimised harmonic derivative {remin:.6f} Ha; dRe/d(occupation) {-W1/K:.4f} bohr")
    print(f"C   relative deviation mass x1 {el/(curv+tad)-1:.4f}, x100 {rel[0]:.5f}, x400 {rel[1]:.5f}")
print("done: every assertion held")
```

It prints:

```
A levels eV: [-0.9   0.1   0.65]  hbar*w eV: 0.17
A g eV: [[0.02, 0.04, 0.03], [0.04, -0.015, 0.035], [0.03, 0.035, 0.01]]
A Lambda eV: [[0.004, 0.002, 0.0], [0.002, -0.003, 0.001], [0.0, 0.001, 0.002]]
A level 0: B dynamic 3.5293 meV, adiabatic 3.6387 meV
A level 1: B dynamic -7.6298 meV, adiabatic -7.2545 meV
A level 2: B dynamic 10.1005 meV, adiabatic 9.6158 meV
A level 2, f=(0, 0, 0), N=0: exact 9.4313 meV; lam=1/4 over lam^2 10.0513 meV
A level 2, f=(1, 0, 0), N=0: exact 9.2043 meV; lam=1/4 over lam^2 10.0350 meV
A level 2, f=(1, 1, 0), N=0: exact 9.7643 meV; lam=1/4 over lam^2 10.0783 meV
A error ratio lam 1/2 : 1/4 (phonon, electron, mixed, Omega): [15.29 15.38 15.28 15.75]
A mu 0.2 eV, kT 0.1 eV, fbar [0.99998 0.73106 0.01099], Nbar 0.22352
A Omega0 -1.252606 eV; exact shift -1.3899 meV; E2(fbar,Nbar) -1.4687 meV
B onsite +-1.5 eV, t1 2.0, t2A 0.3, t2B 0.2 eV, beta 1.0 1/A
B spring 12.0 eV/A^2, masses 20.0, 30.0 u, 6 cells, hbar^2/(u A^2) 4.18016 meV
B band edges -1.1000, 2.1000 eV, gap 3.2000 eV
B gap, meV: q/(pi/3), hbar*w, Fan, DW, Fan+DW, d(hw)/d(pair)
B 1   21.755   -0.4480   0.0562   -0.3918   -0.3918
B 2   41.546   -0.4370   0.0157   -0.4213   -0.4213
B 3   54.136   -0.7354  -0.3432   -1.0786   -1.0786
B 3   64.690    0.3916   0.6462    1.0378    1.0378
B 2   72.511    0.1376   0.2312    0.3689    0.3688
B 1   78.373    0.1798   0.0585    0.2383    0.2383
B 0   79.571    7.2963   0.0000    7.2963    7.2963
B zero-point gap shift 3.422 meV; zero-point energy per pair 3.422 meV
B gap shift at 300 K 2.982 meV
B q=0 optical Nc*B: 6 cells 43.778 meV, 8 cells 43.755 meV (hw 79.613 meV)
C H2+ aug-cc-pVQZ: mu 918.0763 m_e, Re 1.99770 bohr, U(Re) -0.602536 Ha
C K 0.102865 Ha/bohr^2, U''' -0.260483 Ha/bohr^3, 1/(2 mu w) 0.051451 bohr^2
C hbar*w harmonic 0.010585 Ha, E1-E0 0.009985 Ha = 0.27171 eV
C <R>_0 2.06384, <R>_1 2.19898, difference 0.13514 bohr
C leading-order d<R>/dn 0.13029 bohr
C 1sg level: W -1.103112 Ha, W' 0.250576 Ha/bohr, W'' -0.148000 Ha/bohr^2
C   <W>_0 -1.090616 Ha, <W>_1 -1.066244 Ha
C   per phonon <W>_1-<W>_0 0.0243729 Ha = 0.66322 eV
C   d(E1-E0)/d(occupation) 0.0243729 Ha = 0.66322 eV
C   curvature -0.007615 Ha, tadpole 0.032647 Ha, sum 0.025032 Ha = 0.68117 eV
C   re-minimised harmonic derivative 0.025032 Ha; dRe/d(occupation) -2.4360 bohr
C   relative deviation mass x1 -0.0264, x100 -0.00274, x400 -0.00137
C gap 1su-1sg: W 0.435814 Ha, W' -0.318946 Ha/bohr, W'' 0.230527 Ha/bohr^2
C   <W>_0 0.421084 Ha, <W>_1 0.392903 Ha
C   per phonon <W>_1-<W>_0 -0.0281804 Ha = -0.76683 eV
C   d(E1-E0)/d(occupation) -0.0281804 Ha = -0.76683 eV
C   curvature 0.011861 Ha, tadpole -0.041555 Ha, sum -0.029694 Ha = -0.80802 eV
C   re-minimised harmonic derivative -0.029694 Ha; dRe/d(occupation) 3.1006 bohr
C   relative deviation mass x1 -0.0510, x100 -0.00529, x400 -0.00265
done: every assertion held
```
